# Why T+Td solves the hard-sphere cascade equation, and what fixes its constant: test program

```python
"""
Result under test: if every collision consumes Td and shares T-Td uniformly,
    nu(T) = 2/(T-Td) * integral from 0 to T-Td of nu(E) dE
is solved exactly by C*(T+Td), for any C, if the line is used down to E=0.
With nu=1 below Td the true count approaches c*(T+Td)/Td.
T: kinetic energy of an atom already off its site; Td: energy consumed per
displacement; nu: mean final number of displaced atoms, first one included;
x=T/Td; ratio=nu/(x+1); c: limit of ratio.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import exp1

# ---------- straight-line solutions, by symbolic integration ----------
T, Td, E = sp.symbols("T Td E", positive=True)
a, b = sp.symbols("a b")
trial = a + b * E
right = 2 / (T - Td) * sp.integrate(trial, (E, 0, T - Td))
residual_line = sp.simplify(right - trial.subs(E, T))
solution = sp.solve(residual_line, a)
assert len(solution) == 1 and sp.simplify(solution[0] - b * Td) == 0


# ---------- interval-by-interval solution from low-energy data ----------
POINTS = 2000
y = np.linspace(0.0, 1.0, POINTS + 1)
h = y[1] - y[0]


def running_integral(values):
    return np.concatenate(([0.0], np.cumsum(0.5 * h * (values[1:] + values[:-1]))))


def solve_cascade(low_data, last):
    """Row n holds nu on [n, n+1], in units where Td=1."""
    rows = [low_data(y)]
    integral = running_integral(rows[0])
    for n in range(1, last + 1):
        available = y + n - 1.0
        row = np.empty_like(y)
        positive = available > 0
        row[positive] = 2 * integral[positive] / available[positive]
        row[~positive] = 2 * rows[0][0]
        rows.append(row)
        integral = integral[-1] + running_integral(row)
    return np.array(rows)


def value_at(rows, x):
    n = int(np.floor(x))
    return float(np.interp(x - n, y, rows[n]))


count = solve_cascade(lambda z: np.ones_like(z), 110)
line = solve_cascade(lambda z: z + 1.0, 30)
for n in range(31):
    assert np.max(np.abs(line[n] - (y + n + 1))) < 1e-9
assert np.max(np.abs(count[1] - 2)) < 1e-10
assert np.max(np.abs(count[2] - (4 - 2 / (y + 1)))) < 1e-10


# ---------- limiting constant by an independent quadrature ----------
def damping(u):
    return np.exp(-2 * (exp1(u) + np.log(u) + np.euler_gamma))


def half_line(function):
    return quad(function, 0, 1, epsabs=1e-11)[0] + quad(
        function, 1, np.inf, epsabs=1e-11)[0]


c = half_line(damping)
c_general = half_line(lambda u: 2 * (1 - np.exp(-u)) * damping(u))
c_ramp = half_line(lambda u: 2 * (1 - (1 + u) * np.exp(-u)) / u * damping(u))
ramp = solve_cascade(lambda z: z.copy(), 30)
c_grid = value_at(count, 20.0) / 21.0
assert abs(c - c_general) < 1e-8
assert abs(c_grid - c) < 1e-6
assert abs(value_at(ramp, 20.0) / 21.0 - c_ramp) < 1e-6

# ---------- speed of approach to the line ----------
ratio = np.array([count[n] / (y + n + 1) for n in range(len(count))])
slope = {n: np.max(np.abs(np.diff(ratio[n]) / h)) for n in range(2, 8)}
for n in range(2, 7):
    factor = 2 * (n + 1) / (n * (n + 2))
    assert slope[n + 1] <= factor * slope[n]
deviation = {n: np.max(np.abs(ratio[n:] / c - 1)) for n in (2, 3, 4, 5)}
assert deviation[5] < deviation[4] < deviation[3] < deviation[2]


# ---------- direct simulation of individual cascades ----------
def simulate(start, runs, transfer, rng):
    """Energies in units of Td. A transfer below 1 only heats the lattice."""
    energy, owner = np.full(runs, float(start)), np.arange(runs)
    atoms, caught = np.zeros(runs), np.zeros(runs)
    final_energy, heat = np.zeros(runs), np.zeros(runs)
    while energy.size:
        rest = energy < 1
        atoms += np.bincount(owner[rest], minlength=runs)
        final_energy += np.bincount(owner[rest], energy[rest], minlength=runs)
        energy, owner = energy[~rest], owner[~rest]
        given = transfer(energy, rng.random(energy.size))
        hit = given >= 1
        left = energy - given
        captured = hit & (left < 1)
        caught += np.bincount(owner[captured], minlength=runs)
        heat += np.bincount(owner[~hit], given[~hit], minlength=runs)
        energy = np.concatenate((left, given[hit] - 1))
        owner = np.concatenate((owner, owner[hit]))
    assert np.max(np.abs(atoms + final_energy + heat - start - 1)) < 1e-8
    return atoms, atoms - caught, final_energy, heat


def uniform_paid(energy, u):
    return 1 + u * (energy - 1)


def uniform_all(energy, u):
    return u * energy


POWER = 1 / 3


def soft_paid(energy, u):
    given = (1 - u * (1 - energy ** (-POWER))) ** (-1 / POWER)
    return np.minimum(np.maximum(given, 1), energy)


def standard_error(sample):
    return np.std(sample, ddof=1) / np.sqrt(sample.size)


recoil_eV, threshold_eV = 1000.0, 15.0
x0 = recoil_eV / threshold_eV
runs = 10000
rng = np.random.default_rng(12345)
base, base_pairs, base_final, _ = simulate(x0, runs, uniform_paid, rng)
heated, heated_pairs, _, heat = simulate(x0, runs, uniform_all, rng)
soft, soft_pairs, _, _ = simulate(x0, runs, soft_paid, rng)
near, near_pairs, _, _ = simulate(2.5, 40000, uniform_paid, rng)

nu_grid = value_at(count, x0)
nu_line = c * (x0 + 1)
assert abs(nu_grid / nu_line - 1) < 1e-6
assert abs(base.mean() - nu_grid) < 5 * standard_error(base)
assert abs(base_pairs.mean() - nu_grid / 2) < 5 * standard_error(base_pairs)
assert abs(near.mean() - value_at(count, 2.5)) < 5 * standard_error(near)
assert abs(near_pairs.mean() - value_at(count, 2.5) / 2) < 5 * standard_error(
    near_pairs)
for sample in (base, soft):
    assert np.all(sample > (x0 + 1) / 2) and np.all(sample <= x0 + 1)

# ---------- electronic loss: Lindhard partition, Robinson's fit ----------
Z, mass_u = 14, 28.085
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
reduced = 0.8853 * (recoil_eV / hartree_eV) / (2 * np.sqrt(2) * Z ** (7 / 3))
k_electronic = 0.1337 * Z ** (1 / 6) * np.sqrt(Z / mass_u)
g_fit = 3.4008 * reduced ** (1 / 6) + 0.40244 * reduced ** 0.75 + reduced
damage_eV = recoil_eV / (1 + k_electronic * g_fit)
nu_damage = value_at(count, damage_eV / threshold_eV)
thermal_eV = const.k * 300 / const.e

# ---------- numbers for the text ----------
print("STRAIGHT LINE AND ITS CONSTANT")
print("condition on a+b*T: a =", solution[0])
print(f"c from quadrature = {c:.7f} (no unit)")
print(f"c from equation at x=20 = {c_grid:.7f} (no unit)")
print(f"c for low-energy data g(y)=y = {c_ramp:.6f} (no unit)")
print("APPROACH TO THE LINE")
for x in (1.5, 2.0, 2.5, 3.0, 4.0, 5.0):
    print(f"x={x:.1f}: nu={value_at(count, x):.5f}, line={c*(x+1):.5f} atoms")
for n in deviation:
    print(f"largest relative deviation for x>={n}: {100*deviation[n]:.5f} %")
for n in (2, 3, 4, 5):
    print(f"largest |dr/dx| on [{n},{n+1}] = {slope[n]:.3e} (no unit)")
print("SILICON RECOIL")
print(f"recoil energy T = {recoil_eV:.0f} eV")
print(f"rough threshold Td = {threshold_eV:.0f} eV")
print(f"x = T/Td = {x0:.4f} (no unit)")
print(f"C = c/Td = {c/threshold_eV:.6f} per eV")
print(f"displaced atoms, line = {nu_line:.3f}")
print(f"displaced atoms, equation = {nu_grid:.3f}")
print(f"displaced atoms, simulation = {base.mean():.3f}"
      f" +/- {standard_error(base):.3f}")
print(f"bounds on one cascade = {(x0+1)/2:.2f} to {x0+1:.2f} atoms")
print(f"mean final energy = {threshold_eV*base_final.sum()/base.sum():.3f} eV")
print(f"with capture, half of equation = {nu_grid/2:.3f} atoms")
print(f"with capture, simulation = {base_pairs.mean():.3f}"
      f" +/- {standard_error(base_pairs):.3f} atoms")
print("NEGLECTED EFFECTS, SAME RECOIL")
print(f"Lindhard reduced energy = {reduced:.5f} (no unit)")
print(f"Lindhard k = {k_electronic:.4f}, g = {g_fit:.4f} (no unit)")
print(f"energy left after electronic loss = {damage_eV:.1f} eV")
print(f"atoms with electronic loss down to rest (overstates the effect) = {nu_damage:.2f}"
      f" ({100*(nu_damage/nu_grid-1):+.1f} %)")
print(f"atoms with sub-threshold collisions = {heated.mean():.2f}"
      f" ({100*(heated.mean()/nu_grid-1):+.1f} %)")
print(f"heat from those collisions = {threshold_eV*heat.mean():.1f} eV")
print(f"same, with capture = {heated_pairs.mean():.2f} atoms")
print(f"soft spectrum, transfer exponent = {-1-POWER:.4f} (no unit)")
print(f"atoms with soft spectrum cut at Td (not the full soft-collision effect) = {soft.mean():.2f}"
      f" ({100*(soft.mean()/nu_grid-1):+.1f} %)")
print(f"same, with capture = {soft_pairs.mean():.2f} atoms")
for trial_eV in (10.0, 20.0):
    print(f"atoms for Td={trial_eV:.0f} eV: "
          f"{value_at(count, recoil_eV/trial_eV):.2f}")
print(f"thermal energy at 300 K = {thermal_eV:.4f} eV")
print(f"Kinchin-Pease T/(2Td) = {x0/2:.2f} atoms")
print(f"Norgett-Robinson-Torrens = {0.4*damage_eV/threshold_eV:.2f} atoms")
print(f"capture and electronic loss down to rest together = {nu_damage/2:.2f} atoms")
print("all assertions hold")
```

Printed output:

```
STRAIGHT LINE AND ITS CONSTANT
condition on a+b*T: a = Td*b
c from quadrature = 0.7475979 (no unit)
c from equation at x=20 = 0.7475979 (no unit)
c for low-energy data g(y)=y = 0.252402 (no unit)
APPROACH TO THE LINE
x=1.5: nu=2.00000, line=1.86899 atoms
x=2.0: nu=2.00000, line=2.24279 atoms
x=2.5: nu=2.66667, line=2.61659 atoms
x=3.0: nu=3.00000, line=2.99039 atoms
x=4.0: nu=3.74247, line=3.73799 atoms
x=5.0: nu=4.48509, line=4.48559 atoms
largest relative deviation for x>=2: 10.82551 %
largest relative deviation for x>=3: 0.58667 %
largest relative deviation for x>=4: 0.12122 %
largest relative deviation for x>=5: 0.01118 %
largest |dr/dx| on [2,3] = 4.440e-01 (no unit)
largest |dr/dx| on [3,4] = 6.240e-02 (no unit)
largest |dr/dx| on [4,5] = 2.421e-03 (no unit)
largest |dr/dx| on [5,6] = 4.084e-04 (no unit)
SILICON RECOIL
recoil energy T = 1000 eV
rough threshold Td = 15 eV
x = T/Td = 66.6667 (no unit)
C = c/Td = 0.049840 per eV
displaced atoms, line = 50.587
displaced atoms, equation = 50.587
displaced atoms, simulation = 50.586 +/- 0.016
bounds on one cascade = 33.83 to 67.67 atoms
mean final energy = 5.065 eV
with capture, half of equation = 25.294 atoms
with capture, simulation = 25.289 +/- 0.021 atoms
NEGLECTED EFFECTS, SAME RECOIL
Lindhard reduced energy = 0.02435 (no unit)
Lindhard k = 0.1465, g = 1.8801 (no unit)
energy left after electronic loss = 784.0 eV
atoms with electronic loss down to rest (overstates the effect) = 39.82 (-21.3 %)
atoms with sub-threshold collisions = 37.97 (-24.9 %)
heat from those collisions = 178.4 eV
same, with capture = 23.70 atoms
soft spectrum, transfer exponent = -1.3333 (no unit)
atoms with soft spectrum cut at Td (not the full soft-collision effect) = 50.84 (+0.5 %)
same, with capture = 31.24 atoms
atoms for Td=10 eV: 75.51
atoms for Td=20 eV: 38.13
thermal energy at 300 K = 0.0259 eV
Kinchin-Pease T/(2Td) = 33.33 atoms
Norgett-Robinson-Torrens = 20.91 atoms
capture and electronic loss down to rest together = 19.91 atoms
all assertions hold
```
